# Heterojunction Band Offset from the Moments of a Capacitance–Voltage Profile

A rectifying gate at $x=0$ covers an n-type layer 1, which meets an n-type layer 2 at the plane $x_i$. The neutral bulk of layer 2 extends to $x=L$. The donor density $N(x)$ is known. It equals $N_1$ from the gate to well past the shallow end of the measured range, and $N_2$ from well before the deep end down to $x=L$. A fixed charge $\sigma$ per area may sit at $x_i$. The capacitance per area $C$ is measured as the reverse bias $V$ is raised. The problem is to find the step of the conduction-band edge at $x_i$ from these data.

Gaussian units are used, with $e>0$ and electron charge $-e$. The structure is one-dimensional. The electrons have a flat Fermi level $E_F$ and follow both the slow bias and the small test signal. The static permittivity $\varepsilon(x)$ may differ between the layers, so a convenient depth variable is

$$s(x)=\int_0^x\frac{dx'}{\varepsilon(x')},\qquad s_i=s(x_i).$$

## (a) What depth does a capacitance measure?

*Express the potential drop and $1/C$ through the charge density $\rho(x)$ of the semiconductor.*

**Solution.** Poisson's equation is $(\varepsilon\phi')'=-4\pi\rho$, where $\rho$ includes $\sigma\,\delta(x-x_i)$. The field vanishes at $L$, so integration from $x$ to $L$ gives

$$\phi'(x)=\frac{4\pi}{\varepsilon(x)}\int_x^L\rho(x')\,dx'.$$

Integrate again from the gate. In the double integral, a charge at $x'$ is counted for every $x<x'$, with weight $dx/\varepsilon$. Exchanging the order of integration therefore gives

$$U\equiv\phi(L)-\phi(0)=4\pi\int_0^L\rho\,s\,dx .$$

The drop $U$ is the first moment of the charge. The total charge is its zeroth moment, $Q=\int_0^L\rho\,dx$, and the gate carries $-Q$. Since $U$ and $V$ differ by a constant, $dU=dV$ and

$$\frac1C=\frac{dV}{dQ}=4\pi\,\frac{\int s\,d\rho\,dx}{\int d\rho\,dx}.$$

Here $d\rho$ is the change of $\rho$ caused by $dV$. The capacitance thus gives the centroid of the charge response. Define the apparent depth $W$ by

$$s(W)=\frac{1}{4\pi C}.$$

For one permittivity this is the familiar $W=\varepsilon/4\pi C$.

## (b) What does the apparent profile conserve?

*Define the apparent density by $e\hat n\,dW=dQ$. Obtain it from $C(V)$, and find its two lowest moments over a sweep from state A to state B.*

**Solution.** Since $dW=\varepsilon\,ds$,

$$dV=\frac{dQ}{C}=4\pi s\,e\hat n\varepsilon\,ds=2\pi e\hat n\varepsilon\,d(s^2).$$

Inserting $s^2=1/(16\pi^2C^2)$ gives $dV=(e\hat n\varepsilon/8\pi)\,d(C^{-2})$, or

$$\hat n(W)=\frac{8\pi}{e\,\varepsilon(W)}\left[\frac{d(C^{-2})}{dV}\right]^{-1}.$$

Summing $dQ$ and $dV$ over the sweep gives

$$e\int_{W_A}^{W_B}\hat n\,dW=Q_B-Q_A,\qquad 4\pi e\int_{W_A}^{W_B}\hat n\,s\,dW=U_B-U_A .$$

Donors and $\sigma$ do not change during the sweep, so only the electron density $n$ does. Part (a) then turns the right-hand sides into $e\int(n_A-n_B)\,dx$ and $4\pi e\int(n_A-n_B)s\,dx$. The apparent profile therefore has the same number and the same first moment as the electrons removed. Nothing makes $\hat n(x)$ equal $n(x)$ point by point, because each $dQ$ is assigned to its centroid although it comes from a region of finite width. Reading $\hat n$ as a function of depth also requires that $W$ increase with reverse bias, as it does in the example below.

## (c) Where is the edge of a uniform depletion region?

*Find the potential drop and charge when the depletion edge lies (i) in layer 1, far from the junction, and (ii) in layer 2, beyond it.*

**Solution.** In a uniform layer the electron density depends on $\mu=E_F-E_c$, and $d\mu=e\,d\phi$ because $E_F$ is flat. Define $p$ by $dp/d\mu=n$, with $p=0$ for an empty band. Multiply $\varepsilon\phi''=-4\pi e(N-n)$ by $\phi'$ and use $en\phi'=dp/dx$:

$$\frac{d}{dx}\left(\frac{\varepsilon\phi'^2}{2}\right)=-4\pi eN\phi'+4\pi\frac{dp}{dx}.$$

Integrate from a depleted point, where $p$ is negligible, to the neutral bulk, where $\phi'=0$ and $p=p_b$. With $\psi$ the rise of potential between these points,

$$\psi=\frac{\varepsilon\phi'^2}{8\pi eN}+\frac{p_b}{eN}.$$

For Boltzmann electrons $n\propto e^{\mu/kT}$, so $p=kTn$. Neutrality, $n=N$, makes the last term $kT/e$. The neglected $p$ at the depleted point is smaller than $p_b$ by $e^{-e\psi/kT}$.

*Case (i).* At the gate $\varepsilon_1\phi'=4\pi Q$, so the drop from the gate to the plateau of layer 1 is

$$\psi_A=\frac{2\pi Q^2}{eN_1\varepsilon_1}+\frac{p_1}{eN_1}.$$

The junction's own potential difference does not depend on bias while the two space-charge regions are well separated. Hence $dU/dQ=4\pi Q/(eN_1\varepsilon_1)$. By definition this is $4\pi W_A/\varepsilon_1$, so $Q_A=eN_1W_A$. The apparent density equals $N_1$ in this range, and

$$\psi_A=4\pi e\int_0^{W_A}N_1s\,dx+\frac{p_1}{eN_1}.$$

Here $\int_0^{W_A}s\,dx=W_A^2/2\varepsilon_1$ has been used. If $\phi_1,\phi_2$ are the plateau potentials of the two layers, the total drop is $U_A=\psi_A+\phi_2-\phi_1$.

*Case (ii).* Choose a depleted point $x_0$ in layer 2 between the junction and the edge. Let $q$ be the charge beyond $x_0$, and define $X$ by $q=eN_2(X-x_0)$. The drop beyond $x_0$ is, by the same first integral,

$$\frac{2\pi eN_2(X-x_0)^2}{\varepsilon_2}+\frac{p_2}{eN_2}
=4\pi e\int_{x_0}^{X}N_2[s-s(x_0)]\,dx+\frac{p_2}{eN_2}.$$

The drop from the gate to $x_0$ is $4\pi\int_0^{x_0}\rho s\,dx+4\pi s(x_0)q$, since the charge beyond $x_0$ acts over the whole distance. In the sum the terms with $s(x_0)$ cancel. All donors before $x_0$ are bare, so

$$U_B=4\pi e\int_0^{X}Ns\,dx+4\pi\sigma s_i+\frac{p_2}{eN_2},\qquad Q_B=e\int_0^{X}N\,dx+\sigma .$$

Moving $X$ by $dX$ changes $U$ by $4\pi eN_2s(X)\,dX$ and $Q$ by $eN_2\,dX$. Their ratio is $4\pi s(X)$, so $X=W_B$.

The separation needed is set by the screening length. Linearising $n$ for Boltzmann electrons gives $\delta n=Ne\,\delta\phi/kT$, so disturbances of a plateau decay over $\lambda=\sqrt{\varepsilon kT/4\pi e^2N}$. Both end edges must lie several $\lambda$ from the space charge of the junction.

## (d) How large is the built-in potential difference?

*Combine the moments with the two end states, and find $\sigma$ and $\phi_2-\phi_1$.*

**Solution.** In state A the junction region is neutral as a whole, because the field vanishes on both sides of it. Thus $Q_A$ contains no separate term from $\sigma$, and

$$e\int_{W_A}^{W_B}\hat n\,dx=e\int_{W_A}^{W_B}N\,dx+\sigma
\quad\Longrightarrow\quad
\sigma=e\int_{W_A}^{W_B}(\hat n-N)\,dx .$$

The potentials give

$$4\pi e\int_{W_A}^{W_B}\hat n s\,dx=4\pi e\int_{W_A}^{W_B}Ns\,dx+4\pi\sigma s_i+\frac{p_2}{eN_2}-\frac{p_1}{eN_1}-(\phi_2-\phi_1).$$

Solve for $\phi_2-\phi_1$, multiply by $e$, and insert $\sigma$. The charge term becomes $-4\pi e^2s_i\int(N-\hat n)\,dx$ and moves the origin of the moment to the junction:

$$e(\phi_2-\phi_1)=4\pi e^2\int_{W_A}^{W_B}(N-\hat n)(s-s_i)\,dx+\frac{p_2}{N_2}-\frac{p_1}{N_1}.$$

If $\sigma=0$, the zeroth moment of $N-\hat n$ vanishes and the origin is immaterial, provided $N$ and $\varepsilon$ are kept as they are.

## (e) What is the band offset?

*Define $\Delta E_c=E_c(x_i^+)-E_c(x_i^-)$. Derive it, reduce it to Boltzmann electrons and one permittivity, and find the first correction for degeneracy.*

**Solution.** Within each layer $E_c$ equals a constant minus $e\phi$, and at $x_i$ the constant jumps by $\Delta E_c$. Between the plateaus, therefore, $E_{c2}-E_{c1}=\Delta E_c-e(\phi_2-\phi_1)$. With $\delta_j=E_{cj}-E_F$ in each bulk, the left side is $\delta_2-\delta_1$, and

$$\Delta E_c=4\pi e^2\int(N-\hat n)(s-s_i)\,dx+\delta_2-\delta_1+\frac{p_2}{N_2}-\frac{p_1}{N_1}.$$

For Boltzmann electrons both $p_j/N_j$ equal $kT$ and cancel. Also $\delta_j=kT\ln(N_{cj}/N_j)$, where $N_{cj}=2(m_jkT/2\pi\hbar^2)^{3/2}$ and $m_j$ is the effective mass. With one permittivity, $s-s_i=(x-x_i)/\varepsilon$. This gives Kroemer's formula,

$$\boxed{\Delta E_c=\frac{4\pi e^2}{\varepsilon}\int(N-\hat n)(x-x_i)\,dx+kT\ln\frac{N_1N_{c2}}{N_2N_{c1}}}$$

If the permittivities differ, $(x-x_i)/\varepsilon$ is replaced by $s-s_i$; the name is used below for this form too. The moment alone gives the electrostatic step. The logarithm converts it to a band step. In a homojunction with a doping step, $\Delta E_c=0$, yet the moment equals $-kT\ln(N_1/N_2)$. This is the dipole of electrons that have spilled from the heavily doped side. A departure of $\hat n$ from $N$ is thus no proof of a band offset.

For slight degeneracy let $u=N/N_c$ and $z=e^{\mu/kT}$. The Fermi integrals begin as $n/N_c=z-z^2/2^{3/2}$ and $p/(kTN_c)=z-z^2/2^{5/2}$. Setting $n=N$ and inverting to second order gives $z=u+u^2/2^{3/2}$. Hence

$$\frac{\delta}{kT}=-\ln u-\frac{u}{2^{3/2}},\qquad \frac{p}{NkT}=1+\frac{u}{2^{5/2}} .$$

The second correction cancels half of the first. To leading order, $-kT(u_2-u_1)/2^{5/2}$ must be added to Kroemer's formula.

The density law inside the junction was never used; the derivation needs it at the two end edges. Quantum emptying of the electron notch therefore changes $\hat n$ but not the result, as long as the plateaus and the flat Fermi level remain. Electrons bound to donors are covered by the general formula if $n$ counts both free and bound electrons.

## (f) How do errors in the assumed structure enter?

*Let the junction depth be assumed too large by $d$, with the donor step moved along with it. Then let $N_2$ be assumed too large by $\delta N_2$. Find the errors of the offset for fixed $C$–$V$ data.*

**Solution.** Write the moment term as $M$. The data fix $s$ and the product $f=\hat n\varepsilon$, since $f\,ds=dQ/e$. With $s_A=s(W_A)$ and $s_B=s(W_B)$,

$$\frac{M}{4\pi e^2}=\frac{N_2\varepsilon_2(s_B-s_i)^2}{2}-\frac{N_1\varepsilon_1(s_A-s_i)^2}{2}-\int_{s_A}^{s_B}f\,(s-s_i)\,ds .$$

The wrong depth changes $s_i$ by $\eta=d/\varepsilon_1$. The first derivative of the right side with respect to $s_i$ is

$$\int f\,ds-N_1\varepsilon_1(s_i-s_A)-N_2\varepsilon_2(s_B-s_i)=\frac{\sigma}{e},$$

the excess of the apparent over the donor count. The second derivative is $N_2\varepsilon_2-N_1\varepsilon_1$, and higher ones vanish. Therefore

$$\delta(\Delta E_c)=\frac{4\pi e\sigma d}{\varepsilon_1}+2\pi e^2(N_2\varepsilon_2-N_1\varepsilon_1)\frac{d^2}{\varepsilon_1^2}.$$

An interface charge makes the offset sensitive to the depth in first order. For the doping error, the first term of $M$ and the logarithm give

$$\delta(\Delta E_c)=\frac{2\pi e^2\,\delta N_2\,(W_B-x_i)^2}{\varepsilon_2}-kT\ln\left(1+\frac{\delta N_2}{N_2}\right).$$

The first term grows as the square of the depth swept in layer 2. An error in $N_1$ enters in the same way with opposite signs, as $-2\pi e^2\,\delta N_1\,(x_i-W_A)^2/\varepsilon_1+kT\ln(1+\delta N_1/N_1)$. If doping error dominates, the sweep should therefore start as close to the junction, and end as soon after it, as the separation condition of part (c) allows.

## (g) Recover an offset from a computed curve

*Consider a magnesium-alloyed CdTe barrier on n-type CdTe at 300 K, with a band step of $-0.200$ eV and a positive interface charge of $5.0\times10^{10}\,e/\mathrm{cm^2}$ at 500 nm. Use rough values: $\varepsilon_1=9.5$, $\varepsilon_2=10$; masses 0.11 and 0.10 of the free-electron mass; $N_1=2\times10^{16}$ and $N_2=3\times10^{16}\ \mathrm{cm^{-3}}$. The $C$–$V$ curve comes from a numerical solution of the nonlinear Poisson equation with Boltzmann electrons, for 0 to 9 V reverse bias. Recover the step and charge, and judge the neglected effects.*

**Solution.** The capacitance falls from 48.45 to 13.50 nF/cm², which places the apparent edge at $W_A=173.6$ nm and $W_B=629.4$ nm. The distances to the junction are 326.4 and 129.4 nm.

The apparent profile integrates to $1.0909\times10^{12}\ \mathrm{cm^{-2}}$. The donors between the same limits number

$$2\times10^{16}(326.4\times10^{-7})+3\times10^{16}(129.4\times10^{-7})=1.041\times10^{12}\ \mathrm{cm^{-2}}.$$

The difference is $\sigma/e=5.0\times10^{10}\ \mathrm{cm^{-2}}$, as put in.

With $e^2=1.440$ eV nm, $4\pi e^2=18.10$ eV nm. The donor part of the moment is

$$18.10\left[\frac{3\times10^{-5}(129.4)^2}{20}-\frac{2\times10^{-5}(326.4)^2}{19}\right]\mathrm{eV}=-1.575\ \mathrm{eV}.$$

The densities here are in nm$^{-3}$. The apparent profile contributes a moment of $-1.389$ eV, so $M=-0.186$ eV. The bulk levels are $\delta_1=0.0989$ eV and $\delta_2=0.0847$ eV, whence

$$\Delta E_c=-0.186-0.014=-0.200\ \mathrm{eV}=-3.20\times10^{-13}\ \mathrm{erg}.$$

The moment is a small difference of large terms, which is why doping must be known well. A separate case, with the layers exchanged, a step of $+0.150$ eV and negative interface charge, returns 0.150 eV.

The local profile would mislead. At 490 nm $\hat n$ is $1.2\times10^{16}\ \mathrm{cm^{-3}}$, while the true zero-bias density is $3.3\times10^{14}\ \mathrm{cm^{-3}}$. The apparent peak is $1.3\times10^{17}\ \mathrm{cm^{-3}}$ at 515 nm, whereas the true density is already $2.0\times10^{17}\ \mathrm{cm^{-3}}$ 1 nm below the junction. Emptying the notch as a thermal gas would be emptied beside a hard wall lowers the apparent peak by about 2 % and leaves the recovered step at $-0.200$ eV.

Heavy doping exposes the limit of Kroemer's formula. For $N_1=5\times10^{17}$ and $N_2=2\times10^{18}\ \mathrm{cm^{-3}}$, with a thinner barrier and no interface charge, it gives $-0.191$ eV for the same step. The general formula gives $-0.200$ eV. Here $u_1=0.55$ and $u_2=2.52$, so the leading correction of part (e) is $-25.85(1.97)/5.66=-9.0$ meV, close to the required $-8.8$ meV although $u_2$ is not small. This case tests the statistics only and is not a workable measurement. Its computed sweep runs to 14.4 V reverse bias and fields near 1.9 MV/cm, whereas the rough breakdown rule used below gives only about 2 to 5 V at these dopings. At the original doping, Fermi statistics and donor-bound electrons together shift Kroemer's result by only about 1 meV. This estimate uses hydrogenic donor binding energies, 13.6 meV in CdTe and 16.6 meV in the barrier.

The doping and permittivities are in a plausible range for n-type CdTe, and the step suits a modest magnesium content; none of them is a measurement on a particular sample. Real layers depart from perfectly known, uniform doping. Taking $N_2$ 2 % too high moves the offset by 8.6 meV, about 4 % of its magnitude. Taking $N_1$ 2 % too high moves it by $-40$ meV, about 20 %, by the formula of part (f), because the sweep covers 326 nm of layer 1 against 129 nm of layer 2. A junction depth wrong by $+5$ or $-5$ nm moves it by $+5.0$ or $-4.5$ meV. The linear part is 4.8 meV and the quadratic part 0.3 meV, as in part (f). Traps that follow the slow bias but not the test signal break $dQ=C\,dV$; their effect is not estimated here.

In the lightly doped example the largest field is 0.27 MV/cm. A rough empirical rule for abrupt junctions, $V_B\approx60\,(E_g/1.1\ \mathrm{eV})^{3/2}(N/10^{16}\ \mathrm{cm^{-3}})^{-3/4}$ V with $E_g\approx1.5$ eV and $N=N_2$, puts breakdown near 42 V, well above the 9 V used. For a gate barrier of 0.70 eV, thermionic emission with image lowering and a tunnelling enhancement of about 24 gives a leakage of $6\times10^{-4}\ \mathrm{A/cm^2}$. For an ideal, uniform barrier this errs on the high side, because the enhancement is computed for a barrier without image rounding and then multiplied by the full effect of the lowering. With a rough mobility of 500 cm²/Vs and the zero-bias electron densities beyond $W_A$, drift of this current would tilt the Fermi level by about $10^{-7}$ eV, and thermionic crossing of the spike at the junction adds a drop of the same order. This describes regions that still hold their electrons. In the depleted region at high bias the level is not flat, but there the leaking electrons are too few to matter: even at a drift velocity of only $10^6$ cm/s their density is about $4\times10^{9}\ \mathrm{cm^{-3}}$, negligible beside the donors. On this estimate the flat-level assumption is far less critical than the doping calibration. Real gates can leak much more than an ideal barrier, through defects and edges. The tilt scales with the current and would reach 1 meV at a leakage several thousand times larger than the one estimated here. The numerical output lists the remaining values.

## Computed values

```
temperature 300 K, kT 25.85 meV
Gaussian e^2 1.4400 eV nm
barrier (rough): eps 9.5, mass 0.11 m, donors 2.0e+16 cm^-3
barrier: band density Nc 9.155e+17 cm^-3, Ec-EF 0.0989 eV
CdTe (rough): eps 10.0, mass 0.10 m, donors 3.0e+16 cm^-3
CdTe: band density Nc 7.935e+17 cm^-3, Ec-EF 0.0847 eV
junction depth 500 nm, step put in -0.200 eV
sheet density put in 5.00e+10 cm^-2
zero-bias surface bending 0.60 eV
reverse bias range 0 to 9.0 V, 900 points
capacitance at start 48.45 nF/cm^2
capacitance at end 13.50 nF/cm^2
apparent depth 173.6 to 629.4 nm
depth nm | apparent density | true zero-bias density (cm^-3)
  300 | 1.985e+16 | 1.979e+16
  400 | 1.493e+16 | 1.567e+16
  450 | 9.173e+15 | 5.046e+15
  490 | 1.174e+16 | 3.269e+14
  510 | 5.687e+16 | 9.083e+16
  530 | 5.774e+16 | 4.447e+16
  560 | 3.192e+16 | 3.298e+16
  600 | 3.001e+16 | 3.045e+16
apparent peak 1.323e+17 cm^-3 at 515.3 nm
true density 1 nm below junction 2.022e+17 cm^-3
electrons removed 1.0909e+12 cm^-2
integral of apparent profile 1.0909e+12 cm^-2
edge excess over parabola 25.84 meV
donor moment term -1.5748 eV
apparent-profile moment term -1.3890 eV
difference of moment terms -0.1858 eV
bulk Fermi-level term -0.0142 eV
recovered step -0.2000 eV = -3.204e-13 erg
recovered sheet density 5.000e+10 cm^-2
opposite case: put in 0.150 eV, recovered 0.1500 eV
heavy doping 5e+17, 2e+18 cm^-3: edge term 8.55 meV
heavy doping: general -0.2000 eV, Boltzmann formula -0.1912 eV
donor binding in CdTe (hydrogenic) 13.6 meV
Fermi + bound electrons: general -0.2000 eV, Boltzmann formula -0.2009 eV
emptied notch: step -0.2000 eV, apparent peak 1.295e+17 cm^-3
junction depth wrong by 5 nm: linear error 4.76 meV, rule 4.76 meV
full error, +5 nm 5.04 meV, -5 nm -4.49 meV
CdTe doping taken 2 % too high: error 8.57 meV
largest field 0.274 MV/cm
breakdown voltage, rough empirical rule 42 V
gate barrier 0.699 eV, image lowering 0.064 eV
tunnelling multiplies gate leakage by 23.6
gate leakage at largest bias 6.2e-04 A/cm^2
mobility (rough) 500 cm2/Vs, Fermi-level drop 9.1e-08 eV
```
